# Parallel and Perpendicular Response of a Chain of Point Polarizabilities

A unit with the polarizability of one SiO$_2$ formula unit in silica, about 20.0 bohr$^3$, is placed in a long straight row of identical units 0.357 nm apart. A field along the row now induces a dipole as if each unit had 29.2 bohr$^3$. A field across the row finds only 17.3 bohr$^3$. The units themselves have not changed and are isotropic. The difference must come from the fields that they exert on one another.

## Two atoms

I use Gaussian-type electrostatics, as in Hartree atomic units. The polarizability $\alpha$ is then a volume, and the SI polarizability is $4\pi\varepsilon_0\alpha$. Each atom is a point in vacuum that responds linearly and isotropically to the field at its position, excluding its own field. The applied field $\mathbf E$ is static and uniform.

The field of a dipole follows from charges $\pm q$ at $\pm\mathbf s/2$, with $\mathbf p=q\mathbf s$. To first order in $\mathbf s$,

$$\frac{1}{|\mathbf R\mp\mathbf s/2|}\simeq\frac1R\pm\frac{\mathbf s\cdot\mathbf R}{2R^3}.$$

The two charges enter with opposite signs, so the terms $1/R$ cancel and the others add, giving the potential $\phi=\mathbf p\cdot\mathbf R/R^3$. Since $\nabla(\mathbf p\cdot\mathbf R)=\mathbf p$ and $\nabla R^{-3}=-3\mathbf R/R^5$, the field is

$$\mathbf F=-\nabla\phi=\frac{3\mathbf R(\mathbf p\cdot\mathbf R)-R^2\mathbf p}{R^5}.$$

Let $\mathbf R$ lie on the $z$ axis. For $\mathbf p$ along $z$ the numerator is $3R^2p-R^2p$, so $F=2p/R^3$. For $\mathbf p$ across $z$ the first term vanishes and $F=-p/R^3$. A neighbour in line helps the applied field; a neighbour abreast opposes it, with half the strength. Neither field has a component in another direction, so the two cases separate.

For two equal atoms a distance $a$ apart, symmetry makes the dipoles equal:

$$p=\alpha\left(E+\frac{2p}{a^3}\right),\qquad p=\alpha\left(E-\frac{p}{a^3}\right).$$

Moving the terms in $p$ to the left and dividing by $E$ gives the responses per atom

$$\frac{\alpha}{1-2\alpha/a^3},\qquad \frac{\alpha}{1+\alpha/a^3}.$$

Both return to $\alpha$ as $a\to\infty$. For the silica-like row, $x=\alpha/a^3=0.0654$, and the parallel factor for a pair is $1/(1-0.131)=1.15$. The row has 1.46, so more distant atoms and the second side matter.

## The infinite chain

Put atoms at $z=na$ for every integer $n$. For the parallel and perpendicular components,

$$p_n=\alpha\Big(E+\sum_{m\ne n}\frac{c\,p_m}{|n-m|^3a^3}\Big),\qquad c_\parallel=2,\quad c_\perp=-1.$$

Try equal dipoles, $p_m=p$. There is one neighbour on each side at every distance $ka$, so

$$\sum_{m\ne n}\frac{1}{|n-m|^3}=2\sum_{k=1}^{\infty}\frac1{k^3}=2\zeta(3),\qquad \zeta(3)=1.20206.$$

The field from the other atoms is therefore $4\zeta(3)p/a^3$ for parallel dipoles and $-2\zeta(3)p/a^3$ for perpendicular ones. The parallel equation becomes

$$p\left(1-\frac{4\zeta(3)\alpha}{a^3}\right)=\alpha E,$$

and the perpendicular one has $+2\zeta(3)$ in place of $-4\zeta(3)$. Hence

$$\boxed{\alpha_\parallel=\frac{\alpha}{1-4\zeta(3)\alpha/a^3},\qquad \alpha_\perp=\frac{\alpha}{1+2\zeta(3)\alpha/a^3}.}$$

The sum converges absolutely, so the order in which distant atoms are added does not matter. In three dimensions the number of atoms in a shell grows as $R^2$ while the field falls as $R^{-3}$. The sum of magnitudes then diverges logarithmically, and the result depends on the shape of the sample. A chain has no such difficulty.

Equal dipoles solve the equations, but are they the state that the chain adopts? That is a question of stability.

## When the equal-dipole state is stable

Polarizing an atom costs the energy $p^2/2\alpha$. With the dipole interaction and the applied field, the energy for one component is

$$U=\sum_n\frac{p_n^2}{2\alpha}-\frac12\sum_{n\ne m}\frac{c\,p_np_m}{|n-m|^3a^3}-E\sum_np_n.$$

Setting $\partial U/\partial p_n=0$ gives back the equation for $p_n$; the factor $1/2$ disappears because each pair occurs twice in the double sum. The solution is a minimum if the quadratic part is positive for every pattern of dipoles.

Take patterns that repeat after some number of atoms, which may be as large as we like. They are sums of waves $e^{in\theta}$, where $\theta$ is the phase advance per site. Adding the neighbours at $\pm k$ gives $e^{ik\theta}+e^{-ik\theta}=2\cos k\theta$, so a wave acts on each atom with its own dipole times

$$T_\parallel(\theta)=\frac4{a^3}\sum_{k\ge1}\frac{\cos k\theta}{k^3},\qquad T_\perp(\theta)=-\frac2{a^3}\sum_{k\ge1}\frac{\cos k\theta}{k^3}.$$

Different waves do not mix in $U$, and the quadratic energy of each is proportional to $1/\alpha-T(\theta)$. Since $\cos k\theta\le1$, the largest $T_\parallel$ is $4\zeta(3)/a^3$, at $\theta=0$. Since $-\cos k\theta\le1$, $T_\perp$ cannot exceed $2\zeta(3)/a^3$, which is smaller. All waves are stable if and only if

$$\frac{\alpha}{a^3}<\frac1{4\zeta(3)}=0.208.$$

Under this condition the solution is also unique among repeating patterns. A uniform field drives the wave $\theta=0$ alone, and every other wave obeys $[1/\alpha-T(\theta)]p_\theta=0$ with a nonzero bracket, so its amplitude vanishes.

As $\alpha/a^3$ approaches 0.208 from below, $\alpha_\parallel$ diverges: the cost of polarizing an atom is repaid by the attraction between dipoles in line. Above the limit the formula gives a negative number, which is not the response of a stable state. Linear point atoms then have no energy minimum at all, and a real system would be governed by nonlinearity and overlap.

The perpendicular formula shows no divergence for positive $\alpha$, but the chain still has a transverse soft pattern. With alternating signs, $\theta=\pi$, the neighbours abreast point the opposite way and help. Splitting off the even terms,

$$\sum_{k\ge1}\frac{(-1)^{k+1}}{k^3}=\zeta(3)-2\sum_{j\ge1}\frac1{(2j)^3}=\zeta(3)-\frac{\zeta(3)}4=\frac34\zeta(3),$$

so $T_\perp(\pi)=3\zeta(3)/2a^3$, and this pattern softens at $\alpha/a^3=0.555$. The parallel instability comes first.

A numerical test used the full interaction matrix of 301 atoms. Its largest eigenvalues, in units of $1/a^3$, are 4.8070 for parallel and 1.8030 for perpendicular dipoles, just below $4\zeta(3)=4.8082$ and $3\zeta(3)/2=1.8031$. The perpendicular eigenvector alternates in sign from atom to atom.

## Averaging over directions

Inverting the two responses gives

$$\frac1{\alpha_\parallel}=\frac1\alpha-\frac{4\zeta(3)}{a^3},\qquad \frac1{\alpha_\perp}=\frac1\alpha+\frac{2\zeta(3)}{a^3}.$$

One parallel and two perpendicular directions add to

$$\frac1{\alpha_\parallel}+\frac2{\alpha_\perp}=\frac3\alpha.$$

Thus $\alpha$ is the harmonic mean of the three principal responses. For unequal positive numbers the arithmetic mean is larger, so a stable chain has an orientation average $\bar\alpha=(\alpha_\parallel+2\alpha_\perp)/3$ above $\alpha$.

The size of the gain at weak coupling follows from $u=4\zeta(3)x$ and $v=2\zeta(3)x=u/2$. Expanding $1/(1-u)$ and $1/(1+v)$ to second order,

$$\frac{\bar\alpha}{\alpha}\simeq1+\frac{u-2v}3+\frac{u^2+2v^2}3=1+8\zeta(3)^2x^2.$$

The linear terms cancel because the dipole field favours one direction by as much as it opposes the other two together. For the silica-like row the second-order term is 0.049, while the full average is 1.062. Higher orders are already visible.

## A chain with ends

Now let the chain have $N$ atoms, with $N$ odd and large. The central atom lacks the neighbours beyond $N/2$ on both sides. Replacing the tail of the sum by an integral,

$$\sum_{k>N/2}\frac1{k^3}\simeq\int_{N/2}^{\infty}\frac{dk}{k^3}=\frac{2}{N^2}.$$

Let $f=p/\alpha E$ be the response factor of the infinite chain. The missing parallel field is $4p/a^3$ times this sum, or $8xfE/N^2$. It varies slowly near the centre, so the chain there responds to it with the same factor $f$. To leading order,

$$\delta f_\parallel\simeq-\frac{8xf_\parallel^2}{N^2},\qquad \delta f_\perp\simeq+\frac{4xf_\perp^2}{N^2}.$$

The altered dipoles near the ends act on the centre through a field of order $N^{-3}$, which is of higher order. For $N=301$ and $x=0.0654$ the estimates are $-1.23\times10^{-5}$ and $+2.16\times10^{-6}$. Solving the coupled equations for all 301 atoms gives $-1.23\times10^{-5}$ and $+2.15\times10^{-6}$.

An end atom stays different however long the chain is, because it has neighbours on one side only. If these had the bulk dipole, its parallel factor would be $1+2\zeta(3)xf_\parallel=1+0.157\times1.459=1.23$. In a row of ten the solved value is 1.22.

## From one row to a crystal

The chain formulas say how a row responds in vacuum. To find $\alpha$ from a measured refractive index we need the opposite limit, a row surrounded by others.

Consider a simple cubic crystal shaped as a long needle along the field, so that charges at its distant ends produce no field inside. Draw a large sphere around one atom. By cubic symmetry the sums of $x^2/R^5$, $y^2/R^5$ and $z^2/R^5$ inside it are equal, so the sum of $(3z^2-R^2)/R^5$ vanishes. The matter outside can be treated as continuous, with polarization $P$. The wall of the spherical cavity carries a surface charge of magnitude $P\cos\theta$, now with $\theta$ the polar angle, and its field at the centre is

$$\int P\cos^2\theta\,d\Omega=2\pi P\int_{-1}^{1}\mu^2d\mu=\frac{4\pi}3P,$$

directed along $P$. Since $P=p/a^3$, the dipole sum is $4\pi/3=4.189$ in units of $1/a^3$, compared with 4.808 for the single row. The other rows must therefore contribute $-0.619$.

Direct summation confirms this. A parallel row at distance $a$ contributes $-0.1455$, so the four nearest rows supply $-0.582$. Adding all rows up to three spacings away in each transverse direction gives 4.18879, equal to $4\pi/3$ to the digits shown.

With number density $n$, the polarization obeys $P=n\alpha(E+4\pi P/3)$. Writing $g=4\pi n\alpha/3$, we have $4\pi P/E=3g/(1-g)$ and

$$\varepsilon=1+\frac{3g}{1-g}=\frac{1+2g}{1-g},\qquad \varepsilon-1=\frac{3g}{1-g},\qquad \varepsilon+2=\frac{3}{1-g}.$$

Division gives the Clausius–Mossotti relation

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{4\pi}3n\alpha.$$

## Numbers for a silica-like row

Dense silica is not a simple cubic crystal of points. Using the Clausius–Mossotti relation for it assumes that the fields of nearby units cancel at each unit, as they do in the cubic crystal. In a disordered solid these fields fluctuate from unit to unit, and the relation neglects the effect of the fluctuations. Take rough values typical of dense silica: refractive index 1.46 at 633 nm, density 2.2 g/cm$^3$ and molar mass 60.08 g/mol. The number density is

$$n=\frac{2.2}{60.08}\times6.022\times10^{23}\ \mathrm{cm^{-3}}=22.05\ \mathrm{nm^{-3}}.$$

At optical frequency $\varepsilon=1.46^2=2.132$, so

$$\alpha=\frac{3}{4\pi\times22.05}\,\frac{1.132}{4.132}\ \mathrm{nm^3}=0.00297\ \mathrm{nm^3}=20.0\ \mathrm{bohr^3}.$$

For the spacing take the cube root of the volume per unit, $a=n^{-1/3}=0.357$ nm. Then $x=n\alpha=0.0654$, which depends on the index alone. The two denominators give

$$\frac{\alpha_\parallel}\alpha=\frac1{1-0.3144}=1.459,\qquad \frac{\alpha_\perp}\alpha=\frac1{1+0.1572}=0.864.$$

Thus $\alpha_\parallel=0.00432$ nm$^3$ (29.2 bohr$^3$) and $\alpha_\perp=0.00256$ nm$^3$ (17.3 bohr$^3$). Their ratio is 1.69, although every unit is isotropic.

The linear density matters strongly. With $\alpha$ held fixed, a spacing of 0.50 nm gives factors 1.13 and 0.95. A spacing of 0.31 nm, roughly the distance between neighbouring silicon atoms in silica, gives 1.92 and 0.81. Reducing the spacing from 0.357 to 0.31 nm therefore raises the parallel result by about 31% of its value at 0.357 nm.

## What the point model leaves out

**Extent of the units.** Replace each unit by a conducting sphere of radius $\alpha^{1/3}$, which has the same dipole polarizability and a diameter of 0.287 nm. Including the higher multipoles raises the parallel response by 1.3% at 0.357 nm and by 10% at 0.31 nm, relative to point dipoles at the same spacing. The perpendicular response rises by 0.25% and 0.9%. This measures finite size, not the overlap of electron clouds or chemical bonding.

The spheres also put the instability in perspective. For this $\alpha$ the point chain becomes unstable at $a=[4\zeta(3)\alpha]^{1/3}=0.242$ nm, where the spheres would already overlap. For spheres of this size, the divergence of the point model therefore lies outside the range in which the units are separate. This does not make the response of the spheres bounded. Neighbouring conducting spheres differ in potential by $Ea$, and the capacitance of the gap between them grows logarithmically as it closes. The parallel factor of the sphere chain is 3.8 at a spacing of 1.01 diameters and 6.0 at 1.001 diameters, where point dipoles give only 2.4 and 2.5, and it diverges at contact.

**Thermal motion.** Independent displacements of 0.01 nm rms per axis, a rough value near room temperature, change the mean parallel response by $+0.06\pm0.01$% and the perpendicular one by about $+0.01$%, in chains of 150 units. The smallness has a reason. Away from its source, each component of the dipole field satisfies Laplace's equation, so the average over small isotropic displacements has no term of second order in the displacement at first order in the coupling. The result is a cancellation that needs isotropic motion: displacements of this size along the row alone raise the parallel response by about 0.4%, and displacements across the row alone lower it by almost as much. A real row, whose units move in a correlated way and not equally along and across it, need not show so small a shift.

**Retardation.** Light at 633 nm travelling across the row drives all units in phase. The phase $2\pi a/\lambda$ over one spacing is 0.0035, and retardation in the dipole fields changes either response by less than 0.002%. The static sums are sufficient here.

**Ionic motion.** At low frequency the ions also move. Inserting a rough permittivity of 3.9 in the Clausius–Mossotti relation gives an effective $\alpha=0.00532$ nm$^3$ and factors 2.29 and 0.78. These are less reliable than the optical values: the equivalent spheres would have a diameter of $2\times(0.00532)^{1/3}=0.349$ nm and almost touch, so higher multipoles are no longer a small correction to the parallel factor: for such spheres it is about 3.1, some 36% above the point value. Moreover, ionic motion in a bonded network does not belong to separate units.

## Beside a porous low-k film

The refractive index and density used here are ordinary for dense silica, but an isolated single row is far from typical of a porous silica dielectric. Its solid walls are bonded networks, generally more than one unit thick, and their surfaces may carry other chemical groups. The model can show what the loss of isolation does. Let a second row lie 0.357 nm away, with its units directly abreast of those in the first. It changes the parallel factor only from 1.46 to 1.44; the sign of this small change depends on the alignment of the rows. The response across the row splits: it rises from 0.86 to 0.98 for a field pointing toward the other row and falls to 0.78 for a field normal to the plane of both. These are changes of about $+14$% and $-10$%. For a row of ten, finite length matters more than the second row for the parallel response and less for the perpendicular one: the mean factors are 1.38 and 0.88, shifts of $-5$% and $+2$% from the infinite row. In longer rows these shifts are smaller.

The contrast between the directions can be understood by smearing the second row into a continuous line. Uniform polarization along a line leaves charge only at its distant ends, so the smooth part of the parallel field vanishes; the remaining $-0.1455$ comes from the discreteness of the row. For polarization toward the first row, two oppositely charged lines, each with field $2\lambda/d$ for charge $\lambda$ per length, combine to a field $2p/(ad^2)$. At $d=a$ this is 2 in units of $p/a^3$, close to the direct sum of 2.17. For polarization out of the plane the sign reverses, and the direct sum is $-2.02$.

The row factors therefore cannot be used as a correction to a film's permittivity. They refer to a field applied to one row in vacuum, whereas the field in a film includes the response of all its walls. What carries over, within this model, is that the response of a unit depends on the arrangement of its neighbours as well as on their density. The numerical output gives the values to more digits.

## Calculated quantities

```
zeta(3) = 1.202057
parallel sum 4 zeta(3) = 4.80823
perpendicular sum -2 zeta(3) = -2.40411
stability limit of alpha/a^3, parallel = 0.20798
transverse-mode limit of alpha/a^3 = 0.55460
top eigenvalues, 301 atoms: par 4.8070, perp 1.8030
cubic-crystal sum of rows = 4.18879
4 pi/3 = 4.18879
-- inputs, rough values typical of silica --
refractive index = 1.46, wavelength = 633 nm
density = 2.2 g/cm3, molar mass = 60.08 g/mol
number density = 22.05 nm^-3
spacing a = 0.3566 nm
alpha = 0.002965 nm^3 = 20.01 bohr^3
alpha/a^3 = 0.06539
4 zeta(3) alpha/a^3 = 0.3144
2 zeta(3) alpha/a^3 = 0.1572
-- main results --
parallel factor = 1.4586, perpendicular factor = 0.8642
alpha_par = 0.004325 nm^3 = 29.19 bohr^3
alpha_perp = 0.002562 nm^3 = 17.29 bohr^3
ratio alpha_par/alpha_perp = 1.6878
orientation-averaged factor = 1.0623
critical spacing = 0.2425 nm
-- finite-chain check --
centre of 301, par: formula error = -1.23e-05
centre of 301, perp: formula error = 2.15e-06
error ratio 101/201 atoms: par 3.99, perp 3.95
-- other spacings, same alpha --
a = 0.31 nm: par 1.9178, perp 0.8069
a = 0.50 nm: par 1.1287, perp 0.9460
-- neglected effects --
10 units, mean factors: par 1.3817, perp 0.8807
10 units, end-unit parallel factor = 1.2175
second-row sums: toward 2.1704, out of plane -2.0249, par -0.1455
two rows, parallel factor = 1.4386
two rows, factor toward other row = 0.9849
two rows, factor out of plane = 0.7754
equivalent sphere diameter = 0.2873 nm
multipoles, a = 0.357 nm: par +1.32 %, perp +0.25 %
multipoles, a = 0.31 nm: par +9.98 %, perp +0.90 %
thermal rms displacement per axis = 0.01 nm
thermal shift, par = +0.063 +/- 0.014 %
thermal shift, perp = +0.009 +/- 0.004 %
2 pi a/wavelength = 0.00354
retardation shift: par 0.00152 %, perp 0.00038 %
low-frequency permittivity = 3.9
low-frequency alpha = 0.005321 nm^3
low-frequency factors: par 2.2947, perp 0.7800
```
